# The Lowest Bound State at the Crossing of Two Wires: test program

```python
"""
Lowest bound state at the crossing of two equal hard-wall wires.

Result under test: the infinite cross |x|<w/2 or |y|<w/2 has its lowest
state at E = eps*E1 with eps near 0.66, where E1 = hbar^2 pi^2/(2 m w^2)
is the first propagation threshold of each arm.

Units of the model part: length w/pi, energy E1, so -Laplacian(psi)=eps*psi
and the arm mouths lie at +-pi/2.  Transverse modes (n odd):
phi_n(Y) = sqrt(2/pi) cos(nY), kappa_n = sqrt(n^2-eps), s_n = sin(n pi/2).
Matching gives M(eps) a = 0 for the mode amplitudes a_n at the mouths.
The finite-difference part solves the same cross with no modes at all.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import expit

pi = np.pi


def odd_modes(count):
    n = 2.0 * np.arange(count) + 1.0
    s = (-1.0) ** np.arange(count)
    return n, s


def matching_matrix(eps, count):
    n, s = odd_modes(count)
    kappa = np.sqrt(n**2 - eps)
    coupling = (4 / pi) * np.outer(s * n, s * n)
    coupling /= n[:, None]**2 + n[None, :]**2 - eps
    return np.diag(kappa * (1 + np.tanh(kappa * pi / 2))) - coupling


def norm_matrix(eps, count):
    """Minus the energy derivative of the matching matrix."""
    n, s = odd_modes(count)
    kappa = np.sqrt(n**2 - eps)
    t = np.tanh(kappa * pi / 2)
    diagonal = (1 + t + kappa * (pi / 2) * (1 - t**2)) / (2 * kappa)
    coupling = (4 / pi) * np.outer(s * n, s * n)
    coupling /= (n[:, None]**2 + n[None, :]**2 - eps)**2
    return np.diag(diagonal) + coupling


def lowest_eigenvalue(eps, count):
    return eigh(matching_matrix(eps, count), eigvals_only=True,
                subset_by_index=[0, 0])[0]


def bound_energy(count):
    return brentq(lowest_eigenvalue, 0.1, 1 - 1e-9, args=(count,),
                  xtol=1e-13, rtol=1e-13)


# ---- overlap of a mode with a hyperbolic cosine, by quadrature ----
for m in (1, 3, 5):
    for k in (0.6, 2.9):
        numeric = quad(lambda y: np.sqrt(2 / pi) * np.cos(m * y)
                       * np.cosh(k * y) / np.cosh(k * pi / 2),
                       -pi / 2, pi / 2, epsabs=1e-12)[0]
        closed = np.sqrt(2 / pi) * 2 * m * np.sin(m * pi / 2) / (m**2 + k**2)
        assert abs(numeric - closed) < 1e-9


# ---- energy functional and norm of a trial field, by quadrature ----
def functional_by_quadrature(eps, amplitudes):
    n, _ = odd_modes(len(amplitudes))
    kappa = np.sqrt(n**2 - eps)
    node, weight = np.polynomial.legendre.leggauss(60)
    y, wy = node * pi / 2, weight * pi / 2
    phi = np.sqrt(2 / pi) * np.cos(np.outer(n, y))
    dphi = -np.sqrt(2 / pi) * n[:, None] * np.sin(np.outer(n, y))
    edge = np.cosh(kappa * pi / 2)[:, None]
    ch = np.cosh(np.outer(kappa, y)) / edge
    dch = kappa[:, None] * np.sinh(np.outer(kappa, y)) / edge
    a = np.asarray(amplitudes)[:, None]
    psi = (a * ch).T @ phi + (a * phi).T @ ch
    psi_x = (a * dch).T @ phi + (a * dphi).T @ ch
    psi_y = (a * ch).T @ dphi + (a * phi).T @ dch
    area = np.outer(wy, wy)
    norm = np.sum(area * psi**2)
    gradient = np.sum(area * (psi_x**2 + psi_y**2))
    node, weight = np.polynomial.legendre.leggauss(120)
    x, wx = 20 * (node + 1), 20 * weight
    decay = np.exp(-np.outer(kappa, x))
    arm = (a * decay).T @ phi
    arm_x = -(a * kappa[:, None] * decay).T @ phi
    arm_y = (a * decay).T @ dphi
    area = np.outer(wx, wy)
    norm += 4 * np.sum(area * arm**2)
    gradient += 4 * np.sum(area * (arm_x**2 + arm_y**2))
    return gradient - eps * norm, norm


trial = np.array([1.0, -0.3, 0.2])
q_numeric, norm_numeric = functional_by_quadrature(0.5, trial)
q_matrix = 4 * trial @ matching_matrix(0.5, 3) @ trial
norm_formula = 4 * trial @ norm_matrix(0.5, 3) @ trial
assert abs(q_numeric - q_matrix) < 1e-7
assert abs(norm_numeric - norm_formula) < 1e-7

# ---- mode-matching energies and their convergence ----
counts = [1, 2, 4, 8, 16, 32, 64, 128, 256]
energies = np.array([bound_energy(c) for c in counts])
assert np.all(np.diff(energies) < 0) and energies[0] < 1
steps = -np.diff(energies)
exponent = np.log2(steps[-2] / steps[-1])
assert abs(exponent - 4 / 3) < 0.1
factor = 2**(4 / 3) - 1
eps_modes = energies[-1] - steps[-1] / factor
eps_previous = energies[-2] - steps[-2] / factor
assert abs(eps_modes - eps_previous) < 1e-4
assert abs(eps_modes - 0.66) < 0.005

_, vectors = eigh(matching_matrix(energies[-1], counts[-1]),
                  subset_by_index=[0, 0])
amp = vectors[:, 0]
n_all, _ = odd_modes(counts[-1])
arm_norm = 4 * np.sum(amp**2 / (2 * np.sqrt(n_all**2 - energies[-1])))
total_norm = 4 * amp @ norm_matrix(energies[-1], counts[-1]) @ amp
square_fraction = 1 - arm_norm / total_norm


# ---- independent finite-difference solution on one quadrant ----
def even_kinetic(size, h):
    """-d2/dx2 on nodes 0..size-1: even about node 0, zero at node size."""
    off = -np.ones(size - 1)
    off[0] = -np.sqrt(2)  # node 0 has half weight in the quadrant
    return sp.diags([off, 2 * np.ones(size), off], [-1, 0, 1]) / h**2


def ground(matrix):
    value, vector = eigsh(matrix.tocsc(), k=1, sigma=0.0, which="LM",
                          v0=np.ones(matrix.shape[0]))
    return value[0], vector[:, 0]


def cross_by_differences(p, arm_end):
    """p steps per half width; arms end at arm_end widths from the centre."""
    size = int(round(2 * p * arm_end))
    t = even_kinetic(size, pi / (2 * p))
    one = sp.identity(size)
    i, j = np.indices((size, size))
    allowed = np.flatnonzero(((i < p) | (j < p)).ravel())
    full = (sp.kron(t, one) + sp.kron(one, t)).tocsr()
    value, vector = ground(full[allowed][:, allowed])
    field = np.zeros(size * size)
    field[allowed] = vector * np.sign(vector.sum())
    return value, field.reshape(size, size), vector


meshes = [12, 24, 48]
fd = []
for p in meshes:
    value, field, raw = cross_by_differences(p, 5)
    fd.append(value)
first = [fd[k + 1] + (fd[k + 1] - fd[k]) / factor for k in (0, 1)]
eps_fd = first[1] + (first[1] - first[0]) / 3
assert abs(eps_fd - eps_modes) < 3e-4

p = meshes[-1]
assert raw.min() * raw.max() > 0  # no sign change
weights = np.ones(field.shape[0])
weights[p] = 0.5
weights[p + 1:] = 0
fd_fraction = weights @ field**2 @ weights
assert abs(fd_fraction - square_fraction) < 0.01
fd_decay = np.log(field[3 * p, 0] / field[5 * p, 0]) / pi
assert abs(fd_decay / np.sqrt(1 - fd[-1]) - 1) < 0.005
arm_shift = cross_by_differences(12, 6)[0] - cross_by_differences(12, 4)[0]
assert abs(arm_shift) < 2e-5

# ---- worked example: strained Si well, rough typical values ----
width_nm = 30.0
mass_ratio = 0.19
wall_meV = 50.0
softness_nm = 3.0
mobility_cm2 = 5e5
lifetime_ratio = 10.0      # transport lifetime / quantum lifetime
temperature_K = 0.1
width_error_nm = 1.0
permittivity = 11.7
valley_splitting_meV = 0.1
higher_valleys_meV = 150.0
nonparabolicity_per_eV = 0.5

mass = mass_ratio * const.m_e
meV = 1e-3 * const.e
threshold = (const.hbar * pi / (width_nm * 1e-9))**2 / (2 * mass) / meV
level = eps_modes * threshold
binding = threshold - level
binding_K = binding * meV / const.k
kappa1 = np.sqrt(1 - eps_modes)
decay_nm = width_nm / (pi * kappa1)
tau = mobility_cm2 * 1e-4 * mass / const.e
broadening = const.hbar / tau / meV
quantum_broadening = broadening * lifetime_ratio
width_shift = 2 * threshold * width_error_nm / width_nm
thermal = const.k * temperature_K / meV
coulomb = const.e**2 / (4 * pi * const.epsilon_0 * permittivity
                        * width_nm * 1e-9) / meV


def finite_wall_levels(p, softness):
    """Wire threshold and crossing level (meV) for walls of finite height."""
    size = 8 * p
    index = np.arange(size)
    distance = (index - p) * width_nm / (2 * p)
    profile = expit(distance / max(softness, 1e-6))
    t = even_kinetic(size, pi / (2 * p))
    one = sp.identity(size)
    height = wall_meV / threshold
    wire = np.linalg.eigvalsh(t.toarray() + np.diag(height * profile))[0]
    potential = height * np.outer(profile, profile).ravel()
    value, _ = ground(sp.kron(t, one) + sp.kron(one, t)
                      + sp.diags(potential))
    return wire * threshold, value * threshold


sharp_coarse = finite_wall_levels(10, 0.0)
sharp = finite_wall_levels(20, 0.0)
soft_coarse = finite_wall_levels(10, softness_nm)
soft = finite_wall_levels(20, softness_nm)
assert sharp[1] < sharp[0] and soft[1] < soft[0]


def binding_mesh_shift(fine, coarse):
    return (fine[0] - fine[1]) - (coarse[0] - coarse[1])


# ---- output ----
print("MODEL (energies in E1)")
print(f"M_11 at threshold: {matching_matrix(1.0, 1)[0, 0]:.5f}")
for c, e in zip(counts, energies):
    print(f"upper bound, {c:3d} modes: {e:.6f}")
print(f"observed convergence exponent: {exponent:.3f}")
print(f"extrapolated eps, modes: {eps_modes:.5f}")
print(f"change from previous extrapolation: {eps_modes-eps_previous:.1e}")
for p, e in zip(meshes, fd):
    print(f"finite differences, w/h = {2*p:2d}: {e:.5f}")
print(f"extrapolated eps, differences: {eps_fd:.5f}")
print(f"shift, arm ends moved 4w to 6w: {arm_shift:.1e}")
print(f"kappa_1 (units pi/w): {kappa1:.4f}")
print(f"amplitude ratio a_3/a_1: {amp[1]/amp[0]:.4f}")
print(f"probability in square, modes: {square_fraction:.4f}")
print(f"probability in square, differences: {fd_fraction:.4f}")
print("EXAMPLE: strained Si well, rough inputs")
print(f"width: {width_nm:.0f} nm; mass: {mass_ratio:.2f} m_e")
print(f"threshold E1: {threshold:.3f} meV")
print(f"bound level: {level:.3f} meV")
print(f"binding: {binding:.3f} meV = {binding_K:.2f} K")
print(f"amplitude decay length: {decay_nm:.1f} nm")
print("NEGLECTED EFFECTS")
print(f"wall height: {wall_meV:.0f} meV; softness: {softness_nm:.0f} nm")
for name, fine, coarse in (("sharp", sharp, sharp_coarse),
                           ("soft", soft, soft_coarse)):
    print(f"{name} wall, threshold: {fine[0]:.3f} meV")
    print(f"{name} wall, level: {fine[1]:.3f} meV")
    print(f"{name} wall, level/threshold: {fine[1]/fine[0]:.3f}")
    print(f"{name} wall, binding: {fine[0]-fine[1]:.3f} meV")
    print(f"{name} wall, binding mesh shift: "
          f"{binding_mesh_shift(fine, coarse):.3f} meV")
print(f"mobility: {mobility_cm2:.0e} cm2/Vs")
print(f"hbar/tau, transport: {broadening:.4f} meV")
print(f"hbar/tau, quantum (ratio {lifetime_ratio:.0f}): "
      f"{quantum_broadening:.3f} meV")
print(f"E1 shift for {width_error_nm:.0f} nm width error: "
      f"{width_shift:.3f} meV")
print(f"kT at {temperature_K:.1f} K: {thermal:.4f} meV")
print(f"valley splitting (input): {valley_splitting_meV:.1f} meV")
print(f"higher valleys (input): {higher_valleys_meV:.0f} meV above")
print(f"nonparabolicity (input): {nonparabolicity_per_eV:.1f} /eV")
print(f"nonparabolicity times E1: "
      f"{nonparabolicity_per_eV*threshold*1e-3:.1e}")
print(f"relative permittivity (input): {permittivity:.1f}")
print(f"second-electron repulsion scale: {coulomb:.2f} meV")
print("no test failed")
```

Running it gives:

```
MODEL (energies in E1)
M_11 at threshold: -1.27324
upper bound,   1 modes: 0.681191
upper bound,   2 modes: 0.668646
upper bound,   4 modes: 0.663247
upper bound,   8 modes: 0.661056
upper bound,  16 modes: 0.660182
upper bound,  32 modes: 0.659835
upper bound,  64 modes: 0.659697
upper bound, 128 modes: 0.659642
upper bound, 256 modes: 0.659621
observed convergence exponent: 1.333
extrapolated eps, modes: 0.65961
change from previous extrapolation: 5.8e-10
finite differences, w/h = 24: 0.66404
finite differences, w/h = 48: 0.66145
finite differences, w/h = 96: 0.66036
extrapolated eps, differences: 0.65961
shift, arm ends moved 4w to 6w: -1.3e-06
kappa_1 (units pi/w): 0.5834
amplitude ratio a_3/a_1: -0.0895
probability in square, modes: 0.6662
probability in square, differences: 0.6661
EXAMPLE: strained Si well, rough inputs
width: 30 nm; mass: 0.19 m_e
threshold E1: 2.199 meV
bound level: 1.450 meV
binding: 0.749 meV = 8.69 K
amplitude decay length: 16.4 nm
NEGLECTED EFFECTS
wall height: 50 meV; softness: 3 nm
sharp wall, threshold: 1.715 meV
sharp wall, level: 1.147 meV
sharp wall, level/threshold: 0.669
sharp wall, binding: 0.568 meV
sharp wall, binding mesh shift: -0.007 meV
soft wall, threshold: 4.081 meV
soft wall, level: 2.054 meV
soft wall, level/threshold: 0.503
soft wall, binding: 2.027 meV
soft wall, binding mesh shift: 0.008 meV
mobility: 5e+05 cm2/Vs
hbar/tau, transport: 0.0122 meV
hbar/tau, quantum (ratio 10): 0.122 meV
E1 shift for 1 nm width error: 0.147 meV
kT at 0.1 K: 0.0086 meV
valley splitting (input): 0.1 meV
higher valleys (input): 150 meV above
nonparabolicity (input): 0.5 /eV
nonparabolicity times E1: 1.1e-03
relative permittivity (input): 11.7
second-electron repulsion scale: 4.10 meV
no test failed
```
